POSITION SIGNAL OF A PLUS-MINUS ORDER ALIGNMENT SENSOR: COMMENTS IN THE MARGIN

The line annotated here: orders +n and −n from a symmetric mark of pitch P, displaced by x, interfere to give

I(x) = I₀ [1 + V cos(4πn x/P + φ₀)], with period P/(2n), independent of wavelength.

Conventions. The coordinate u runs across the grooves, with u = 0 on the sensor axis; x is the displacement of the mark centre towards +u. Fields vary in time as exp(−iωt), so exp(iqu) with q > 0 travels towards +u. G = 2π/P, and n is a positive integer. The light is monochromatic with wavelength λ in a medium of index 1, and polarised along the grooves, so one scalar field E suffices. The layers around the mark are uniform along u.


COMMENT 1, at "displaced by x": where the phase comes from

Problem. A plane wave exp(iqu) falls on an unlimited mark centred at u = 0. The reflected field in a fixed plane above it is E(u) = Σ A_m exp[i(q + mG)u]. Find the amplitudes after the mark moves by x while the illumination stays put.

Solution. First move mark and illumination together. The reflected field becomes E(u − x), and the illumination becomes exp[iq(u − x)]. The actual illumination is exp(iqu), which is exp(iqx) times that. Reflection is linear, so the actual field is

exp(iqx) E(u − x) = Σ A_m exp(−imGx) exp[i(q + mG)u].

The factor exp(iqx) has cancelled the part of the phase that depends on the angle of incidence. Order m therefore acquires

A_m → A_m exp(−2πi m x/P).

The wavelength may change A_m, but it does not enter the displacement factor. The argument used linearity and translation, so it holds for deep grooves as well as shallow ones.

From here on the incidence is normal, q = 0. Order m then leaves at sin θ = mλ/P, and orders ±n propagate if nλ < P.


COMMENT 2, at "interfere": how two beams with different directions meet

Problem. Orders +n and −n leave on opposite sides of the axis. The sensor superposes the field on a copy of itself given a half-turn about the axis, with a fixed relative phase β. A stop passes the direction of order +n. Find the intensity behind it.

Solution. The half-turn replaces u by −u. Order −n, which varied as exp(−inGu), then varies as exp(+inGu): it now travels along order +n. The two beams are parallel, so their relative phase is the same across the whole beam. Write A₊ and A₋ for the amplitudes of orders +n and −n at x = 0. The amplitude behind the stop is

A₊ exp(−inGx) + exp(iβ) A₋ exp(+inGx).

Propagation to a height z multiplies both orders by exp(iz√(k² − n²G²)), with k = 2π/λ. This common factor drops out of the intensity. Taking the squared modulus gives

I(x) = |A₊|² + |A₋|² + 2|A₊||A₋| cos(2nGx + β + arg A₋ − arg A₊).

Since 2nG = 4πn/P, this is the annotated line, with

I₀ = |A₊|² + |A₋|²
V = 2|A₊||A₋| / (|A₊|² + |A₋|²)
φ₀ = β + arg A₋ − arg A₊.


COMMENT 3, at "period P/(2n)" and "symmetric": the factor 2 and the origin

Problem. Find the period of I(x). Then find V and φ₀ for a mark that is mirror-symmetric about its centre.

Solution. The cosine repeats when 4πn x/P grows by 2π, so the period is P/(2n). The 2 arises because the orders turn in opposite senses: a displacement P/(2n) changes one phase by −π and the other by +π, and their difference by 2π.

For a symmetric mark at x = 0 under normal incidence, mirroring u → −u changes neither the mark nor the illumination. Hence E(−u) = E(u), and comparison of the coefficients gives A₋ = A₊. If this amplitude is not zero,

V = 1, φ₀ = β.

Symmetry thus fixes the contrast and the origin. The period did not need it. If β is set to zero at each wavelength used, I/I₀ is the same function of x at all of them.


COMMENT 4, at "independent of wavelength": the period is, the origin need not be

Problem. A reflecting surface has one groove per period, of width w and depth D, centred at u = 0. A step of width s and depth D′ adjoins its right-hand wall. Take the reflected field to be the incident field times the local round-trip phase factor. Find the shift of the signal caused by the step, first in general and then to first order in s.

Solution. The round-trip phases are ψ = 4πD/λ in the groove and ψ′ = 4πD′/λ on the step. Subtracting the constant 1 from the reflected field does not change orders ±n. What remains is exp(iψ) − 1 in the groove and exp(iψ′) − 1 on the step. Their Fourier integrals give

πn A± = [exp(iψ) − 1] sin(πnw/P) + [exp(iψ′) − 1] exp(∓iα) sin(πns/P), α = πn(w + s)/P.

The upper sign belongs to order +n. The step adds arg(A₋/A₊) to φ₀. The argument of the cosine becomes 4πn(x − x_s)/P + β, with

x_s = −(P/4πn) arg(A₋/A₊).

For small s, divide both amplitudes by the groove term, which must not vanish. Then

A₋/A₊ = [1 + ρ exp(iα)] / [1 + ρ exp(−iα)],

where ρ is the ratio of the two brackets times sin(πns/P)/sin(πnw/P). To first order in ρ, the logarithm of this quotient is 2iρ sin α, and its imaginary part is 2 Re(ρ) sin α. To first order in s, sin α may be replaced by sin(πnw/P), which cancels. With

Re{[exp(iψ′) − 1]/[exp(iψ) − 1]} = sin(ψ′/2) cos[(ψ − ψ′)/2] / sin(ψ/2)

the shift is

x_s = −(s/2) sin(ψ′/2) cos[(ψ − ψ′)/2] / sin(ψ/2).

Check: for D′ = D the step merely widens the groove, whose centre moves by s/2, and the formula gives x_s = −s/2. For D′ = D/2 it gives −s/4, again without λ. Two wavelengths then agree to this order although both are shifted, so their agreement does not prove that the mark is symmetric.


COMMENT 5, at "a mark": what a finite length changes

Problem. The mark has N periods and length L = NP. Uniform light covers it at every displacement considered. Take the near field of each order as a plane wave cut off at the ends of the mark, and let the stop pass the whole of order +n and nothing else. The detected power W is proportional to the integral of the squared modulus of the field over u. Find W(x) for |x| ≤ L/2.

Solution. Order +n occupies the interval of length L centred at u = x. The half-turn puts the copy of order −n on an interval of the same length centred at u = −x. The two overlap over a length L − 2|x|, and the interference term arises there alone. Its phase does not depend on u, so

W(x) = W₀ [1 + V (1 − 2|x|/L) cos(4πn x/P + φ₀)], with W₀ proportional to I₀L.

The signal is now a cosine under a triangular envelope. Two consequences follow.

First, for |x| < L/2 and V > 0, W = W₀ exactly where the cosine vanishes. These crossings keep their spacing P/(4n), whatever the length.

Second, the envelope falls by 1/(nN) over the first signal period. With V = 1 and φ₀ = 0, W = 2W₀ is reached at x = 0 alone, so the central peak is the highest and identifies the period.


COMMENT 6: a 3.2 µm pitch mark in a reduced scribe line, first order

Problem. The scribe line leaves 40 µm for the mark along u. The sensor reads n = 1 at 633 nm and 850 nm, with β = 0 assumed at both wavelengths.
(a) Find the directions of the orders, the signal period and the number of whole periods in the mark.
(b) A symmetric mark gives the made-up reading W/W₀ = 1.3, with x known to lie between 0 and P/8. Find x, and the error made by ignoring the finite length.
(c) Now let the mark have the profile of Comment 4, with assumed values w = P/2, D = 150 nm, s = 40 nm and D′ = D/4. Find the shift at both wavelengths.

Solution.
(a) The first orders leave at sin θ = ±0.198 and ±0.266. Both wavelengths are shorter than P, so the orders propagate. The signal period is P/2 = 1.60 µm at both wavelengths. The mark holds N = 12 whole periods, so L = 38.4 µm. One signal period from the centre, W/W₀ = 2 − 1/N = 1.92, against 2 at the centre.

(b) For the symmetric mark V = 1 and φ₀ = 0, so x satisfies

(1 − 2x/L) cos(4πx/P) = W/W₀ − 1.

Between 0 and P/8 both factors on the left are positive and decreasing, so there is one solution: x = 321.0 nm. The formula for an unlimited mark would give (P/4π) arccos(W/W₀ − 1) = 322.4 nm, which is too large by 1.36 nm. It attributes to displacement a loss of signal that belongs to the envelope. At the crossing x = P/8 = 400 nm this error is zero, because the cosine vanishes there.

(c) The full expression for x_s in Comment 4, with n = 1, gives

at 633 nm: x_s = −3.20 nm
at 850 nm: x_s = −4.11 nm.

If the mark is taken as symmetric, the position inferred from the crossings is x − x_s. The two wavelengths therefore report positions that differ by 0.919 nm, although their signals have the same period. These shifts belong to the assumed profile.

The first-order signal of this mark is thus

W(x) = W₀ [1 + V (1 − 2|x|/L) cos(4πx/P + φ₀)], with P/2 = 1.60 µm and L = 38.4 µm.

The pitch sets the scale of the position reading, the symmetry of the mark sets its origin, and the length sets the envelope.